# Choosing the Contour and Its Points for Complex Gap-Plasmon Modes: test program

```python
# Result under test: all TM mode indices n = beta/k0 of a metal-resist-metal gap
# that lie inside a contour free of branch cuts follow from contour moments of
# F'/F, followed by Newton iteration. F = F_even * F_odd is the wall-matching
# function. An independent spectral-element eigenproblem checks the modes.
# Symbols: a = k0*gap/2, eps_d = resist, eps_m = metal permittivity,
# km = decay constant in the metal divided by k0, with positive real part.
# Time factor exp(-i omega t); lengths inside formulas are multiplied by k0.
import numpy as np
from numpy.polynomial.legendre import Legendre
from scipy import constants as const

wavelength = 365.0      # nm
gap = 100.0             # nm
eps_d = 2.89 + 0.03j
eps_m = -18.0 + 3.5j
k0 = 2 * np.pi / wavelength
model = (k0 * gap / 2, eps_d, eps_m)
center, axis_re, axis_im = 1.1 + 1.5j, 1.8, 2.3


def wall_functions(n, model):
    """Even and odd matching functions and their derivatives in n.
    The point n*n = eps_d is a removable singularity and is not visited."""
    a, ed, em = model
    n = np.asarray(n, dtype=complex)
    q2 = n * n - ed
    kap = np.sqrt(q2)
    km = np.sqrt(n * n - em)
    c, s = np.cosh(kap * a), np.sinh(kap * a) / kap
    dc, ds, dkm = n * a * s, n * (a * c - s) / q2, n / km
    even = em * q2 * s + ed * km * c
    odd = em * c + ed * km * s
    d_even = em * n * (s + a * c) + ed * (dkm * c + km * dc)
    d_odd = em * dc + ed * (dkm * s + km * ds)
    return even, odd, d_even, d_odd


def value_and_slope(n, model):
    even, odd, d_even, d_odd = wall_functions(n, model)
    return even * odd, d_even * odd + even * d_odd


def ellipse(points, height=axis_im):
    th = 2 * np.pi * (np.arange(points) + 0.5) / points
    z = center + axis_re * np.cos(th) + 1j * height * np.sin(th)
    dz = (-axis_re * np.sin(th) + 1j * height * np.cos(th)) * 2 * np.pi / points
    return z, dz


def moments(points, highest, height=axis_im):
    z, dz = ellipse(points, height)
    f, df = value_and_slope(z, model)
    t = (z - center) / axis_im
    return np.array([np.sum(t**p * df / f * dz) / (2j * np.pi)
                     for p in range(highest + 1)])


def zeros_from_moments(s, count):
    coef = [1.0 + 0j]
    for k in range(1, count + 1):
        coef.append(-sum(coef[k - i] * s[i] for i in range(1, k + 1)) / k)
    return center + axis_im * np.roots(coef)


def newton(start, model):
    path = [complex(start)]
    for _ in range(30):
        f, df = value_and_slope(path[-1], model)
        step = complex(f / df)
        path.append(path[-1] - step)
        if abs(step) < 1e-13:
            return path
    raise RuntimeError("Newton iteration did not settle")


def wall_matrix(n, model):
    """Continuity of H (two rows) and of H'/eps (two rows) at both walls."""
    a, ed, em = model
    kap, km = np.sqrt(n * n - ed + 0j), np.sqrt(n * n - em + 0j)
    c, s = np.cosh(kap * a), np.sinh(kap * a) / kap
    return np.array([[c, s, -1, 0],
                     [c, -s, 0, -1],
                     [kap**2 * s / ed, c / ed, km / em, 0],
                     [-kap**2 * s / ed, c / ed, 0, -km / em]])


def residual(n):
    sv = np.linalg.svd(wall_matrix(n, model), compute_uv=False)
    return sv[-1] / sv[0]


def layered_indices(layers):
    """Indices of a layer stack in a box, from the differential equation.
    Each layer is (thickness in nm, permittivity, polynomial degree)."""
    size = sum(layer[2] for layer in layers) + 1
    stiff = np.zeros((size, size), dtype=complex)
    mass = np.zeros(size, dtype=complex)
    weight = np.zeros(size)
    first = 0
    for thick, eps, deg in layers:
        poly = Legendre.basis(deg)
        inner = np.sort(np.real(poly.deriv().roots()))
        x = np.concatenate(([-1.0], inner, [1.0]))
        p = poly(x)
        w = 2 / (deg * (deg + 1) * p**2)
        D = p[:, None] / p[None, :] / (x[:, None] - x[None, :] + np.eye(deg + 1))
        np.fill_diagonal(D, 0.0)
        D[0, 0], D[-1, -1] = -deg * (deg + 1) / 4, deg * (deg + 1) / 4
        half = k0 * thick / 2
        part = slice(first, first + deg + 1)
        stiff[part, part] += D.T @ (w[:, None] * D) / (half * eps)
        mass[part] += half * w / eps
        weight[part] += half * w
        first += deg
    operator = (np.diag(weight) - stiff) / mass[:, None]
    roots = np.sqrt(np.linalg.eigvals(operator[1:-1, 1:-1]) + 0j)
    return np.concatenate((roots, -roots))


def inside(z):
    w = z - center
    return (w.real / axis_re)**2 + (w.imag / axis_im)**2 < 1


def convergence_factor(z):
    """Geometric factor per contour point caused by a singularity at z."""
    u = np.roots([(axis_re + axis_im) / 2, -(z - center),
                  (axis_re - axis_im) / 2])
    return max(np.exp(-abs(np.log(abs(u)))))


def show(z, digits=8):
    return f"{z.real:.{digits}f} {z.imag:+.{digits}f}i"


# The matching functions against the full determinant and finite differences.
probe, h = 0.8 + 1.3j, 1e-5
even, odd, _, _ = wall_functions(probe, model)
det_formula = 2 * even * odd / (eps_d * eps_m)**2
assert abs(np.linalg.det(wall_matrix(probe, model)) / det_formula - 1) < 1e-10
up, down = wall_functions(probe + h, model), wall_functions(probe - h, model)
exact_slopes = wall_functions(probe, model)[2:]
for i in range(2):
    assert abs((up[i] - down[i]) / (2 * h) / exact_slopes[i] - 1) < 1e-7

# Counting by integral and by phase winding.
fine = moments(400, 3)
count = int(round(fine[0].real))
assert count >= 1 and abs(fine[0] - count) < 1e-10
f_ring = value_and_slope(ellipse(400)[0], model)[0]
turns = np.angle(np.roll(f_ring, -1) / f_ring)
winding = turns.sum() / (2 * np.pi)
assert max(abs(turns)) < np.pi / 2 and abs(winding - count) < 1e-9

# Starts from a coarse contour, then Newton refinement.
coarse_points = 48
coarse = moments(coarse_points, count)
assert int(round(coarse[0].real)) == count
starts = sorted(zeros_from_moments(coarse, count), key=lambda z: -z.real)
paths = [newton(z, model) for z in starts]
modes = np.array([path[-1] for path in paths])
assert all(inside(modes))
for i in range(count):
    for j in range(i):
        assert abs(modes[i] - modes[j]) > 1e-3
for path in paths:
    e0, e1 = abs(path[0] - path[-1]), abs(path[1] - path[-1])
    assert e1 < 50 * e0**2 + 1e-12
fine_all = moments(400, count)
for p in range(count + 1):
    assert abs(fine_all[p] - np.sum(((modes - center) / axis_im)**p)) < 1e-9

# Independent solution of the differential equation in a large box.
box = layered_indices([(400, eps_m, 40), (gap, eps_d, 24), (400, eps_m, 40)])
box_inside = box[inside(box)]
assert len(box_inside) == count
box_errors = [min(abs(box_inside - n)) for n in modes]
assert max(box_errors) < 1e-7

# Boundary residuals: small at the zeros and linear in the index error.
residuals = [residual(n) for n in modes]
for n, res in zip(modes, residuals):
    assert res < 1e-12
    assert abs(residual(n + 1e-4) / residual(n + 1e-5) / 10 - 1) < 0.05

# Geometric convergence and failure when the contour crosses a branch cut.
branch = np.sqrt(eps_m)
singular = list(modes) + list(-modes) + [branch, -branch]
rho = max(convergence_factor(z) for z in singular)
count_errors = {P: abs(moments(P, 0)[0] - count) for P in (24, 48, 96, 192)}
for P, err in count_errors.items():
    assert err < 10 * rho**P + 1e-12
assert abs(count_errors[96]**(1 / 96) / rho - 1) < 0.03
crossing = moments(4000, 0, height=4.5)[0]
assert abs(crossing - round(crossing.real)) > 0.02

# Standing wave of two opposed fundamental gap plasmons.
n0 = modes[0]
period = wavelength / (2 * n0.real)
z = np.linspace(0.5 * period, 1.5 * period, 20001)
pattern = abs(np.exp(1j * k0 * n0 * z) + np.exp(-1j * k0 * n0 * z))**2
assert abs(z[np.argmax(pattern)] / period - 1) < 0.01

# Sizes of neglected effects on the fundamental gap plasmon.
film = 40.0             # nm
stack = layered_indices([(1000, 1.0, 40), (film, eps_m, 20), (gap, eps_d, 24),
                         (film, eps_m, 20), (1000, 1.0, 40)])
film_shift = stack[np.argmin(abs(stack - n0))] - n0
assert abs(film_shift) < 0.1
gap_shift = newton(n0, (k0 * (gap + 2) / 2, eps_d, eps_m))[-1] - n0
metal_shift = newton(n0, (model[0], eps_d, 1.1 * eps_m))[-1] - n0
bleach_shift = newton(n0, (model[0], eps_d.real, eps_m))[-1] - n0
density = 1.8e29        # electrons per cubic metre, rough bright-metal value
v_fermi = const.hbar * (3 * np.pi**2 * density)**(1 / 3) / const.m_e
omega_p = np.sqrt(density * const.e**2 / (const.epsilon_0 * const.m_e))
screening = np.sqrt(3 / 5) * v_fermi / omega_p * 1e9
# Both walls moved outward by the screening length. This does not estimate the
# nonlocal response of the metal, which shifts mainly the electric boundary.
nonlocal_shift = newton(n0, (k0 * (gap + 2 * screening) / 2,
                             eps_d, eps_m))[-1] - n0

photon = const.h * const.c / (wavelength * 1e-9) / const.e
print(f"wavelength {wavelength:.1f} nm, photon energy {photon:.4f} eV")
print(f"gap {gap:.1f} nm, k0 {k0:.6f} 1/nm, a = k0*gap/2 {model[0]:.6f}")
print(f"eps_d {show(eps_d, 2)}, eps_m {show(eps_m, 2)} (dimensionless)")
print(f"ellipse centre {show(center, 2)}, semi-axes {axis_re}, {axis_im} (index)")
print(f"metal branch point {show(branch, 5)} (index)")
print(f"zero count {count}, phase winding {winding:.10f} turns")
for P, err in count_errors.items():
    print(f"count error with {P} contour points {err:.2e}")
print(f"predicted convergence factor per point {rho:.5f}")
print(f"false count when cut is crossed {show(crossing, 5)}")
for p, value in enumerate(coarse):
    print(f"scaled moment {p}, {coarse_points} points: {show(value, 7)}")
for j, (start, n) in enumerate(zip(starts, modes), 1):
    ev, od, dev, dod = wall_functions(n, model)
    parity = "even" if abs(ev / dev) < abs(od / dod) else "odd"
    km = np.sqrt(n * n - eps_m)
    print(f"mode {j} ({parity} H): start {show(start, 6)} (index)")
    print(f"  refined index {show(n, 10)}")
    print(f"  residual at start {residual(start):.2e}, refined {residuals[j-1]:.2e}")
    print(f"  difference from box eigenvalue {box_errors[j-1]:.2e} (index)")
    print(f"  amplitude decay: along guide {1 / (k0 * n.imag):.2f} nm, "
          f"into metal {1 / (k0 * km.real):.2f} nm")
for i, value in enumerate(paths[0][:4]):
    print(f"mode 1 index error after {i} Newton steps {abs(value - n0):.2e}")
print(f"mode 1 wavenumber {show(k0 * n0, 7)} 1/nm")
print(f"mode 1 energy decay length {1 / (2 * k0 * n0.imag):.2f} nm")
print(f"standing-wave period {period:.3f} nm, half period {period / 2:.3f} nm")
print(f"index shift, {film:.0f} nm films backed by air: {show(film_shift, 6)}")
print(f"index shift, gap wider by 2 nm: {show(gap_shift, 6)}")
print(f"index shift, eps_m scaled by 1.1: {show(metal_shift, 6)}")
print(f"index shift, resist absorption removed, Re eps_d kept: {show(bleach_shift, 6)}")
print(f"electron density {density:.2e} 1/m^3, screening length {screening:.4f} nm")
print(f"index shift, both walls moved out by screening length: {show(nonlocal_shift, 6)}")
print("finished without a failed check")
```

Printed output:

```
wavelength 365.0 nm, photon energy 3.3968 eV
gap 100.0 nm, k0 0.017214 1/nm, a = k0*gap/2 0.860710
eps_d 2.89 +0.03i, eps_m -18.00 +3.50i (dimensionless)
ellipse centre 1.10 +1.50i, semi-axes 1.8, 2.3 (index)
metal branch point 0.41056 +4.26246i (index)
zero count 3, phase winding 3.0000000000 turns
count error with 24 contour points 9.43e-02
count error with 48 contour points 9.63e-03
count error with 96 contour points 9.32e-05
count error with 192 contour points 8.69e-09
predicted convergence factor per point 0.90786
false count when cut is crossed 3.03205 +0.07505i
scaled moment 0, 48 points: 2.9965941 +0.0090079i
scaled moment 1, 48 points: -0.0576139 -0.5646444i
scaled moment 2, 48 points: -0.8287857 -1.1691616i
scaled moment 3, 48 points: 0.0945225 +0.3372664i
mode 1 (even H): start 2.000643 +0.047481i (index)
  refined index 1.9896422709 +0.0502938478i
  residual at start 3.11e-03, refined 3.55e-17
  difference from box eigenvalue 2.60e-14 (index)
  amplitude decay: along guide 1155.04 nm, into metal 12.36 nm
mode 2 (odd H): start 1.165716 +0.113084i (index)
  refined index 1.1805110466 +0.1176595815i
  residual at start 1.92e-03, refined 1.92e-17
  difference from box eigenvalue 8.80e-14 (index)
  amplitude decay: along guide 493.73 nm, into metal 13.15 nm
mode 3 (even H): start 0.001129 +3.040753i (index)
  refined index 0.0074856320 +3.0485039017i
  residual at start 3.83e-03, refined 1.93e-16
  difference from box eigenvalue 4.18e-14 (index)
  amplitude decay: along guide 19.06 nm, into metal 19.32 nm
mode 1 index error after 0 Newton steps 1.14e-02
mode 1 index error after 1 Newton steps 3.19e-04
mode 1 index error after 2 Newton steps 2.60e-07
mode 1 index error after 3 Newton steps 1.73e-13
mode 1 wavenumber 0.0342501 +0.0008658i 1/nm
mode 1 energy decay length 577.52 nm
standing-wave period 91.725 nm, half period 45.863 nm
index shift, 40 nm films backed by air: 0.001123 +0.000908i
index shift, gap wider by 2 nm: -0.004163 -0.000415i
index shift, eps_m scaled by 1.1: -0.018129 -0.003597i
index shift, resist absorption removed, Re eps_d kept: 0.000472 -0.011296i
electron density 1.80e+29 1/m^3, screening length 0.0654 nm
index shift, both walls moved out by screening length: -0.000278 -0.000028i
finished without a failed check
```
